# Cation d Repulsion of the Zone-Centre Valence Level: Zinc Blende and Rocksalt: a program that tests the result

```python
"""
Result under test: at the zone centre, cation d states couple to the anion p
level in zinc blende (t2 part only) and not at all in rocksalt.
  W     = (4/3) (V_sigma - 2 V_pi / sqrt 3)     zinc blende coupling
  push  = sqrt(gap^2/4 + W^2) - gap/2           shift of the p level
V_sigma, V_pi: p-d bond integrals, bond direction taken from anion to cation;
gap: bare p level minus bare d level; the bare p level is the energy zero.
A d orbital is a traceless symmetric tensor Q with Tr(Q Q) = 1.
Energies in eV and lengths in nm, except in the Gaussian-integral test (a.u.).
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from pyscf import gto

r2, r3, r6 = np.sqrt([2.0, 3.0, 6.0])


def off_diagonal(i, j):
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 1 / r2
    return q


# order: xy, yz, z2, xz, x2-y2
Q = np.array([off_diagonal(0, 1), off_diagonal(1, 2),
              np.diag([-1, -1, 2]) / r6, off_diagonal(0, 2),
              np.diag([1, -1, 0]) / r2])
T2, E = [0, 1, 3], [2, 4]
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / r3
OCTA = np.vstack([np.eye(3), -np.eye(3)])


def bond_block(n, v_sigma, v_pi):
    """3 x 5 matrix of p-d elements for one bond along unit vector n."""
    nqn = np.einsum('i,aij,j->a', n, Q, n)
    qn = np.einsum('aij,j->ia', Q, n)
    along = np.outer(n, nqn)
    return np.sqrt(1.5) * v_sigma * along + r2 * v_pi * (qn - along)


def zone_centre_coupling(v_sigma, v_pi):
    return 4 / 3 * (v_sigma - 2 * v_pi / r3)


def push_formula(gap, w):
    return np.sqrt(gap**2 / 4 + w**2) - gap / 2


# ---- group theory: representations shared by p and d --------------------
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        operations.append(np.diag(signs) @ np.eye(3)[list(perm)])


def shared(group, members):
    total = 0.0
    for r in group:
        chi_d = sum(np.trace(Q[a] @ r @ Q[a] @ r.T) for a in members)
        total += np.trace(r) * chi_d
    return total / len(group)


def keeps_tetrahedron(r):
    return all(np.min(np.linalg.norm(TETRA - r @ t, axis=1)) < 1e-9
               for t in TETRA)


group_td = [r for r in operations if keeps_tetrahedron(r)]
group_o = [r for r in operations if np.linalg.det(r) > 0]
assert (len(operations), len(group_td), len(group_o)) == (48, 24, 24)
n_td_t2, n_td_e = shared(group_td, T2), shared(group_td, E)
n_oh, n_o = shared(operations, T2 + E), shared(group_o, T2 + E)
assert np.allclose([n_td_t2, n_td_e, n_oh, n_o], [1, 0, 0, 0])


# ---- bond law against integrals over real Gaussian orbitals -------------
def gaussian_blocks(directions, distance=3.7):
    atoms = [('O', (0.0, 0.0, 0.0))]
    atoms += [('Zn', tuple(distance * np.array(n))) for n in directions]
    mol = gto.M(atom=atoms, unit='Bohr', verbose=0,
                basis={'O': [[1, [0.5, 1.0]]], 'Zn': [[2, [0.8, 1.0]]]})
    return mol.intor('int1e_kin')[:3, 3:].reshape(3, len(directions), 5)


along_z = gaussian_blocks([(0, 0, 1)])[:, 0]
g_sigma, g_pi = along_z[2, 2], along_z[0, 3]
tilted = np.array([0.36, 0.48, 0.80])
assert np.allclose(gaussian_blocks([tilted])[:, 0],
                   bond_block(tilted, g_sigma, g_pi), atol=1e-9)
sum_tetra = gaussian_blocks(TETRA).sum(axis=1)
sum_octa = gaussian_blocks(OCTA).sum(axis=1)
pattern = np.zeros((3, 5))
pattern[0, 1] = pattern[1, 3] = pattern[2, 0] = 1
g_formula = zone_centre_coupling(g_sigma, g_pi)
assert abs(g_formula) > 1e-3
assert np.allclose(sum_tetra, g_formula * pattern, atol=1e-9)
assert np.allclose(sum_octa, 0, atol=1e-9)


# ---- plane-wave model crystal: all neighbours, all centres --------------
BOND = 0.20
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # eV nm^2


def model_crystal(a, cation, k, cutoff=80.3):
    """p-d block and mean lowering of the p levels when d is added.
    cation and k are in units of a and 2 pi / a; the anion is at the origin.
    The d functions lie about 50 eV above p here, much farther than in a real
    oxide, so coupling lowers p. The atomic wells scale with the cell volume,
    so the sizes of the lowering in the two structures cannot be compared."""
    m = np.array([v for v in itertools.product(range(-12, 13), repeat=3)
                  if v[0] % 2 == v[1] % 2 == v[2] % 2], dtype=float)
    m = m[np.sum((m + k)**2, axis=1) < cutoff]
    unit = 2 * np.pi / a
    q, g = unit * (m + k), unit * m
    tau = a * np.array(cation)
    q2 = np.sum(q**2, axis=1)
    p = -1j * q * np.exp(-q2 / (4 * 180.0))[:, None]
    d = -np.einsum('gi,aij,gj->ga', q, Q, q)
    d = d * (np.exp(-q2 / (4 * 300.0)) * np.exp(-1j * q @ tau))[:, None]
    basis = np.hstack([p, d])
    basis = basis / np.linalg.norm(basis, axis=0)
    g2 = np.sum(g**2, axis=1)
    diff2 = g2[:, None] + g2[None, :] - 2 * g @ g.T
    phase = np.exp(-1j * g @ tau)
    wells = 14.0 + 10.0 * np.outer(phase, phase.conj())
    potential = -np.exp(-diff2 / (4 * 100.0)) * wells
    h = basis.conj().T @ (KINETIC * q2[:, None] * basis + potential @ basis)
    s = basis.conj().T @ basis
    h, s = (h + h.conj().T) / 2, (s + s.conj().T) / 2
    alone = eigh(h[:3, :3], s[:3, :3], eigvals_only=True)
    mixed = eigh(h, s, eigvals_only=True)[:3]
    return h[:3, 3:], s[:3, 3:], np.mean(alone - mixed)


A_ZB, A_RS = 4 * BOND / r3, 2 * BOND
gamma, x_point, l_point = [0, 0, 0], [1, 0, 0], [0.5, 0.5, 0.5]
zb_site, rs_site = [0.25] * 3, [0.5, 0, 0]
h_zb, s_zb, low_zb = model_crystal(A_ZB, zb_site, gamma)
low_zb_fine = model_crystal(A_ZB, zb_site, gamma, 110.3)[2]
h_rs, s_rs, low_rs = model_crystal(A_RS, rs_site, gamma)
h_x, s_x, low_x = model_crystal(A_RS, rs_site, x_point)
h_l, s_l, low_l = model_crystal(A_RS, rs_site, l_point)
assert np.max(np.abs(h_zb * (1 - pattern))) < 1e-8
assert np.ptp(np.abs(h_zb[pattern == 1])) < 1e-8
assert low_zb > 0.01 and low_l > 0.01
assert abs(low_zb_fine - low_zb) < 1e-3
for block in (h_rs, s_rs, h_x, s_x):
    assert np.max(np.abs(block)) < 1e-8
assert abs(low_rs) < 1e-8 and abs(low_x) < 1e-8

# ---- worked example: bond model -----------------------------------------
V_SIGMA, V_PI, GAP = -1.0, 0.5, 6.0


def bloch_block(bonds, k=(0, 0, 0)):
    total = np.zeros((3, 5), complex)
    for b in bonds:
        length = np.linalg.norm(b)
        scale = (BOND / length)**3.5
        total += np.exp(1j * np.dot(k, b)) * bond_block(
            b / length, V_SIGMA * scale, V_PI * scale)
    return total


def hamiltonian(block, e_d):
    n_p = block.shape[0]
    h = np.zeros((n_p + 5, n_p + 5), complex)
    h[n_p:, n_p:] = e_d * np.eye(5)
    h[:n_p, n_p:] = block
    h[n_p:, :n_p] = block.conj().T
    return h


def top(block, gap=GAP):
    return np.linalg.eigvalsh(hamiltonian(block, -gap))[-1]


zb_bonds, rs_bonds = BOND * TETRA, BOND * OCTA
zb_block = bloch_block(zb_bonds)
W = zone_centre_coupling(V_SIGMA, V_PI)
levels, vectors = np.linalg.eigh(hamiltonian(zb_block, -GAP))
push = push_formula(GAP, W)
d_weight = np.sum(np.abs(vectors[3:, -1])**2)
assert np.allclose(levels, [-GAP - push] * 3 + [-GAP] * 2 + [push] * 3)
assert np.isclose(d_weight, push / (GAP + 2 * push))
push_rs = top(bloch_block(rs_bonds))
assert abs(push_rs) < 1e-10
empty_d = np.linalg.eigvalsh(hamiltonian(zb_block, GAP))[0]
assert np.isclose(empty_d, -push)

# rocksalt away from the zone centre
K_L = np.pi / A_RS * np.ones(3)
fractions = [0.25, 0.50, 0.75, 1.00]
path = [top(bloch_block(rs_bonds, f * K_L)) for f in fractions]
levels_l = np.linalg.eigvalsh(
    hamiltonian(bloch_block(rs_bonds, K_L), -GAP))[-3:]
w_doublet = np.sqrt(6 * V_SIGMA**2 + 4 * V_PI**2)
w_singlet = 4 * abs(V_PI)
assert np.allclose(levels_l, [push_formula(GAP, w_singlet)]
                   + [push_formula(GAP, w_doublet)] * 2)
k_ratio = (top(bloch_block(rs_bonds, 0.04 * K_L))
           / top(bloch_block(rs_bonds, 0.02 * K_L)))
assert abs(k_ratio - 4) < 0.04       # quartic terms are left at this k
push_x = top(bloch_block(rs_bonds, [2 * np.pi / A_RS, 0, 0]))
assert abs(push_x) < 1e-10

# polar displacement of the rocksalt cations along x
U = 0.010
polar = [top(bloch_block(rs_bonds + np.array([u, 0, 0])))
         for u in (U / 2, U)]
assert abs(polar[1] / polar[0] - 4) < 0.4   # higher powers of u remain

# fluorite: second anion sees the reversed tetrahedron; empty d above p
second = bloch_block(-zb_bonds)
assert np.allclose(zb_block + second, 0)    # in-phase anions do not couple
fluorite = np.linalg.eigvalsh(
    hamiltonian(np.vstack([zb_block, second]), GAP))
assert np.allclose(fluorite[:3], -push_formula(GAP, r2 * W))
assert np.allclose(fluorite[3:6], 0)


# ---- size of neglected effects ------------------------------------------
def pp_sum(vectors_, sigma, pi, k=(0, 0, 0)):
    total = np.zeros((3, 3), complex)
    for b in vectors_:
        nn = np.outer(b, b) / np.dot(b, b)
        total += np.exp(1j * np.dot(k, b)) * (
            sigma * nn + pi * (np.eye(3) - nn))
    return total


CAT_P, CP_SIGMA, CP_PI = 15.0, 3.0, -0.8


def anion_level(bonds, with_d):
    h = np.zeros((11, 11), complex)
    h[:8, :8] = hamiltonian(bloch_block(bonds) * with_d, -GAP)
    h[8:, 8:] = CAT_P * np.eye(3)
    h[:3, 8:] = pp_sum(bonds, CP_SIGMA, CP_PI)
    h[8:, :3] = h[:3, 8:].conj().T
    return np.linalg.eigvalsh(h)[7]


cat_zb, cat_rs = anion_level(zb_bonds, 0), anion_level(rs_bonds, 0)
push_with_cat = anion_level(zb_bonds, 1) - cat_zb
assert abs(anion_level(rs_bonds, 1) - cat_rs) < 1e-10

AA_SIGMA, AA_PI = 0.50, -0.05
fcc = [BOND * np.array(v) for v in itertools.product([-1, 0, 1], repeat=3)
       if np.dot(v, v) == 2]
aa_gamma = np.linalg.eigvalsh(pp_sum(fcc, AA_SIGMA, AA_PI))[-1]
aa_l = np.linalg.eigvalsh(pp_sum(fcc, AA_SIGMA, AA_PI, K_L))[-1]

S_SIGMA, S_PI = 0.05, -0.025
s_block = sum(bond_block(n, S_SIGMA, S_PI) for n in TETRA)
overlap = np.eye(8, dtype=complex)
overlap[:3, 3:], overlap[3:, :3] = s_block, s_block.T
push_overlap = eigh(hamiltonian(zb_block, -GAP), overlap,
                    eigvals_only=True)[-1]
thermal = sc.k * 300 / sc.e


def show(label, value, unit='eV', digits=3):
    print(f"{label}: {value + 0.0:.{digits}f} {unit}")


print("Shared p-d representations (count)")
print(f"  Td: t2 {n_td_t2:.0f}, e {abs(n_td_e):.0f};"
      f" Oh: {abs(n_oh):.0f}; O: {abs(n_o):.0f}")
print("Plane-wave model crystal, mean lowering of p by d above it")
show("  zinc blende, Gamma", low_zb)
print(f"  shift on raising cutoff: {abs(low_zb_fine - low_zb):.1e} eV")
print(f"  rocksalt, Gamma: {abs(low_rs):.1e} eV")
print(f"  rocksalt, X: {abs(low_x):.1e} eV")
show("  rocksalt, L", low_l)
print("Worked example, inputs")
show("  bond length", BOND, 'nm', 2)
show("  V_sigma", V_SIGMA, digits=2)
show("  V_pi", V_PI, digits=2)
show("  gap, p minus d", GAP, digits=2)
print("Worked example, results")
show("  zinc blende coupling W", W)
show("  zinc blende push at Gamma", push)
show("  estimate W^2/gap", W**2 / GAP)
show("  d weight of p level", 100 * d_weight, '%', 1)
show("  p shift, empty d above by the same gap", empty_d)
print(f"  rocksalt push at Gamma: {abs(push_rs):.1e} eV")
for f, value in zip(fractions, path):
    show(f"  rocksalt push at {f:.2f} of Gamma-L", value)
show("  rocksalt L doublet coupling", w_doublet)
show("  rocksalt L singlet coupling", w_singlet)
show("  rocksalt L singlet push", levels_l[0])
print(f"  rocksalt push at X: {abs(push_x):.1e} eV")
print(f"  push ratio on doubling small k: {k_ratio:.3f}")
show("  fluorite even p level, empty d", fluorite[0])
print(f"  fluorite odd p level: {abs(fluorite[4]):.1e} eV")
print("Neglected effects")
show("  zinc blende push, gap 5 eV", top(zb_block, 5.0))
show("  zinc blende push, gap 7 eV", top(zb_block, 7.0))
print(f"  cation p: {CAT_P:.0f} eV above, sigma {CP_SIGMA:.1f} eV,"
      f" pi {CP_PI:.1f} eV")
show("  p shift by cation p, zinc blende", cat_zb)
show("  p shift by cation p, rocksalt", cat_rs)
show("  d push with cation p kept, zinc blende", push_with_cat)
print(f"  anion-anion: sigma {AA_SIGMA:.2f} eV, pi {AA_PI:.2f} eV")
show("  anion-anion Gamma minus L, rocksalt", aa_gamma - aa_l)
print(f"  bond overlaps: sigma {S_SIGMA:.3f}, pi {S_PI:.3f}")
show("  zinc blende push with overlap, V for energy zero at p", push_overlap)
show("  rocksalt push, cations moved 0.005 nm", polar[0], digits=4)
show("  rocksalt push, cations moved 0.010 nm", polar[1], digits=4)
show("  thermal energy at 300 K", thermal, digits=4)
print("checks complete")
```

Printed output:

```
Shared p-d representations (count)
  Td: t2 1, e 0; Oh: 0; O: 0
Plane-wave model crystal, mean lowering of p by d above it
  zinc blende, Gamma: 0.530 eV
  shift on raising cutoff: 4.2e-08 eV
  rocksalt, Gamma: 5.6e-15 eV
  rocksalt, X: 8.9e-16 eV
  rocksalt, L: 0.883 eV
Worked example, inputs
  bond length: 0.20 nm
  V_sigma: -1.00 eV
  V_pi: 0.50 eV
  gap, p minus d: 6.00 eV
Worked example, results
  zinc blende coupling W: -2.103 eV
  zinc blende push at Gamma: 0.664 eV
  estimate W^2/gap: 0.737 eV
  d weight of p level: 9.1 %
  p shift, empty d above by the same gap: -0.664 eV
  rocksalt push at Gamma: 0.0e+00 eV
  rocksalt push at 0.25 of Gamma-L: 0.166 eV
  rocksalt push at 0.50 of Gamma-L: 0.536 eV
  rocksalt push at 0.75 of Gamma-L: 0.870 eV
  rocksalt push at 1.00 of Gamma-L: 1.000 eV
  rocksalt L doublet coupling: 2.646 eV
  rocksalt L singlet coupling: 2.000 eV
  rocksalt L singlet push: 0.606 eV
  rocksalt push at X: 1.0e-32 eV
  push ratio on doubling small k: 3.994
  fluorite even p level, empty d: -1.224 eV
  fluorite odd p level: 1.7e-17 eV
Neglected effects
  zinc blende push, gap 5 eV: 0.767 eV
  zinc blende push, gap 7 eV: 0.583 eV
  cation p: 15 eV above, sigma 3.0 eV, pi -0.8 eV
  p shift by cation p, zinc blende: -0.229 eV
  p shift by cation p, rocksalt: -0.506 eV
  d push with cation p kept, zinc blende: 0.675 eV
  anion-anion: sigma 0.50 eV, pi -0.05 eV
  anion-anion Gamma minus L, rocksalt: 0.500 eV
  bond overlaps: sigma 0.050, pi -0.025
  zinc blende push with overlap, V for energy zero at p: 0.707 eV
  rocksalt push, cations moved 0.005 nm: 0.0162 eV
  rocksalt push, cations moved 0.010 nm: 0.0642 eV
  thermal energy at 300 K: 0.0259 eV
checks complete
```
